Counting spin-adapted configurations, and what spin-free energy has to do with it

Conventions. N electrons occupy M orthonormal orbitals. A configuration here means one spin-adapted function: a combination of determinants with definite total spin S and one chosen M_S. The 2S + 1 members of a multiplet therefore count once. Spins are in units of ħ, C(n,k) is a binomial coefficient, and C(n,k) = 0 for k < 0 or k > n. The number N/2 − S is a non-negative integer, and N/2 + S ≤ M.

The formulas under comment:

f(N,S) = C(N, N/2 − S) − C(N, N/2 − S − 1)

for N singly occupied orbitals, and

W(N,M,S) = (2S + 1)/(M + 1) · C(M + 1, N/2 − S) · C(M + 1, N/2 + S + 1)

for all ways of placing N electrons in M orbitals.

Beside "subtract the next M_S"

Every multiplet of spin S′ has one member at each M_S from −S′ to S′. The functions with M_S = S thus count all multiplets with S′ ≥ S, and those with M_S = S + 1 count all with S′ ≥ S + 1. The difference leaves the multiplets with S′ = S. For N open shells, M_S = S means N/2 − S spins down, which can be chosen in C(N, N/2 − S) ways. Subtraction gives f(N,S).

Beside "hence Weyl's formula"

Put a = N/2 + S and b = N/2 − S, the numbers of up and down electrons at M_S = S. There are C(M,a) C(M,b) determinants, so

W = C(M,a) C(M,b) − C(M,a+1) C(M,b−1).

Now use C(M,a+1) = C(M,a)(M − a)/(a + 1) and C(M,b−1) = C(M,b) b/(M − b + 1). The common factor is C(M,a) C(M,b)/[(a + 1)(M − b + 1)], and it multiplies

(a + 1)(M − b + 1) − b(M − a) = (M + 1)(a − b + 1) = (M + 1)(2S + 1).

Finally, C(M,a)/(a + 1) = C(M+1,a+1)/(M + 1) and C(M,b)/(M − b + 1) = C(M+1,b)/(M + 1). One factor M + 1 survives in the denominator, which is the formula for W.

Beside "six electrons in six orbitals"

Take a model of the neutral divacancy in silicon: two adjacent sites are empty, each end has three broken bonds, and each broken bond supplies one orbital and one electron. After orthonormalisation, N = M = 6. At M_S = 0 there are 400 determinants, at M_S = 1 there are 225, and the difference is 175 singlets.

Sorting by open shells gives the same total:

no open shell: 20 occupations × 1 spin function
two open shells: 90 occupations × 1 spin function
four open shells: 30 occupations × 2 spin functions
six open shells: 1 occupation × 5 spin functions

Beside "so the singlet problem has this dimension"

This is where an assumption enters. The subtraction used the spin operators and the list of determinants, but no Hamiltonian. The word "so" needs a premise about the Hamiltonian H₀. It suffices that H₀ contains no spin operators, for it then commutes with S². Taking the matrix element of [S², H₀] = 0 between spins S′ and S gives

[S′(S′ + 1) − S(S + 1)] ⟨S′|H₀|S⟩ = 0.

Different spins do not mix, and the singlets form a closed block. Without the premise the count W still stands, but it need not be the dimension of a separate eigenvalue problem.

Beside "neglecting spin–orbit coupling"

Drop the premise by adding a one-electron term

V = Σ_l T_l(h_l), with T_l(O) = Σ_i O(i) s_l(i), l = x, y, z,

where the h_l are Hermitian operators on the orbitals. Which spins does V reach from a singlet |s⟩? For a fixed orbital operator O,

[S_k, T_l] = i Σ_m ε_klm T_m.

Since S_k|s⟩ = 0, it follows that S_k T_l|s⟩ = i Σ_m ε_klm T_m|s⟩. Apply S_k once more and sum over k:

S² T_l|s⟩ = −Σ_kmn ε_klm ε_kmn T_n|s⟩ = 2 T_l|s⟩,

because Σ_km ε_klm ε_kmn = −2δ_ln. The eigenvalue 2 is S(S + 1) for S = 1. Each term of V|s⟩ is a triplet or zero. Hence ⟨s|V|s⟩ = 0, and for a non-degenerate |s⟩ the first change is in the state:

|ψ⟩ = |s⟩ + Σ_t |t⟩⟨t|V|s⟩/(E_s − E_t),

where t runs over the triplet eigenfunctions of H₀, all three components included. The energy changes first at second order, by Σ_t |⟨t|V|s⟩|²/(E_s − E_t).

Beside "a few triplets must be added"

How many? Weyl's formula gives W(6,6,1) = 189. With V present the three components are separate basis functions, so the addition is 567 functions. The space grows from 175 to 742, a factor of 4.24. Quintets and septets, which hold the other 182 of the 924 determinants' dimensions, do not enter the first-order state.

No smaller space holds V|s⟩ for every singlet and every choice of the h_l. To see this, fix l = z and consider the span of all T_z(O)|s⟩. An orbital rotation U turns T_z(O) into T_z(UOU†) and singlets into singlets, so the span is invariant under all such rotations. The triplets with M_S = 0 form an irreducible representation of the unitary group of the orbitals. An invariant subspace of them is therefore zero or the whole, and the next comment exhibits a non-zero member. Spin rotation carries the result to the other two components.

Beside "the mixing is weak"

The count does not say how strongly the added functions mix; that takes a matrix element. Let the singlet be a closed-shell determinant with orbital a the highest doubly occupied one, and let b be empty. Assume that this determinant and the triplet made by moving one electron from a to b are eigenfunctions of H₀, separated by an assumed Δ = 0.5 eV. Let the sole coupling be ⟨b|h_z|a⟩ = iλ and its conjugate, with an assumed λ = 10 meV.

Write the pair as a↑†a↓†|0⟩, where |0⟩ contains the other two closed pairs. The operator s_z contributes +½ for the up electron and −½ for the down electron:

V a↑†a↓†|0⟩ = (iλ/2)(b↑†a↓† − a↑†b↓†)|0⟩ = −(iλ/√2)|t₀⟩,

|t₀⟩ = (a↑†b↓† + a↓†b↑†)|0⟩/√2.

The minus sign between the two spin channels is what makes the result a triplet. The squared matrix element is λ²/2, so to leading order

triplet weight = λ²/(2Δ²) = 2.0 × 10⁻⁴,
energy shift = −λ²/(2Δ) = −0.10 meV.

These two values belong to the assumed model, not to silicon. They scale as λ², whereas the dimension 742 does not depend on the size of λ. Allowing for every singlet and every choice of the h_l thus multiplies the first-order space for six electrons in six orbitals by 4.24, while in this model the added functions carry a weight of 2.0 × 10⁻⁴.